# Rashba anisotropy of exchange-split two-dimensional electrons under gate control: verification in Python

```python
"""
Result under test: exchange-split 2D electrons with Rashba coupling,
  H = hbar^2 k^2/2m + alpha (ky sx - kx sy) - gap n.sigma,
have the free energy F(theta) = F(0) + K sin^2(theta) to order alpha^2, with
  K = -(Ea/2 gap) * integral_{-gap}^{gap} (gap^2 - x^2) N''(mu + x) dx <= 0,
  Ea = m alpha^2/2 hbar^2,  N(y) = D kT ln(1 + exp(y/kT)),  D = m/2 pi hbar^2.
At T = 0: K = -Ea n (1 - n/nc) for n < nc = 2 D gap, and K = 0 for n > nc.
theta: angle of the magnetization n to the film normal; gap: half the spin
splitting; mu: chemical potential from the band bottom without exchange.
Working units: meV and nm. K > 0 would mean a perpendicular easy axis.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

MEV = 1e-3 * sc.e
H0 = sc.hbar**2 / sc.m_e / MEV * 1e18      # hbar^2/m0 in meV nm^2
MASS, GAP = 0.4, 50.0                      # mass in m0, half splitting in meV
DOS = MASS / (2 * np.pi * H0)              # states per meV nm^2 and spin
X, WX = np.polynomial.legendre.leggauss(400)
NPHI = 96
PHI = 2 * np.pi * (np.arange(NPHI) + 0.5) / NPHI
TO_UJ = MEV * 1e18 * 1e6                   # meV/nm^2 -> uJ/m^2


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


Z_AXIS, X_AXIS, Y_AXIS = np.eye(3)[2], np.eye(3)[0], np.eye(3)[1]


def grand(mu, kT, alpha, n, mx=MASS, my=MASS, shift_only=False):
    """Grand potential and density by quadrature over the exact bands.
    shift_only keeps just the part of the splitting linear in alpha."""
    heavy = max(mx, my)
    kmax = (np.sqrt(2 * heavy * (mu + GAP + 40 * kT) / H0)
            + 2 * heavy * abs(alpha) / H0)
    k = 0.5 * kmax * (X + 1)
    weight = (0.5 * kmax * WX * k / (2 * np.pi * NPHI))[:, None]
    kx, ky = np.outer(k, np.cos(PHI)), np.outer(k, np.sin(PHI))
    kinetic = 0.5 * H0 * (kx**2 / mx + ky**2 / my)
    if shift_only:
        split = GAP - alpha * (n[0] * ky - n[1] * kx)
    else:
        split = np.sqrt((GAP * n[0] - alpha * ky)**2
                        + (GAP * n[1] + alpha * kx)**2 + (GAP * n[2])**2)
    omega = density = 0.0
    for s in (1, -1):
        y = (mu - kinetic + s * split) / kT
        omega -= kT * np.sum(weight * np.logaddexp(0, y))
        density += np.sum(weight * expit(y))
    return omega, density


def chemical_potential(dens, kT, alpha, n, **kw):
    return brentq(lambda mu: grand(mu, kT, alpha, n, **kw)[1] - dens,
                  -GAP - 15 * kT, 4 * GAP, xtol=1e-11)


def free_energy(dens, kT, alpha, n, **kw):
    mu = chemical_potential(dens, kT, alpha, n, **kw)
    return grand(mu, kT, alpha, n, **kw)[0] + mu * dens


def rashba_energy(alpha, mass=MASS):
    return mass * alpha**2 / (2 * H0)


def band_density(y, kT):
    return DOS * kT * np.logaddexp(0, y / kT)


def k_formula(mu, kT, alpha):
    x = GAP * X
    curvature = DOS / (4 * kT * np.cosh((mu + x) / (2 * kT))**2)
    integral = GAP * np.sum(WX * (GAP**2 - x**2) * curvature)
    return -rashba_energy(alpha) / (2 * GAP) * integral


# Band expansion against diagonalization: the residual must be third order.
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
tilted, kx0, ky0 = direction(0.8, 0.4), 0.3, 0.5
residual = []
for a in (4.0, 2.0):
    w = a * np.array([ky0, -kx0, 0.0])
    field = w - GAP * tilted
    exact = np.linalg.eigvalsh(field[0] * SX + field[1] * SY + field[2] * SZ)
    along = tilted @ w
    series = GAP - along + (w @ w - along**2) / (2 * GAP)
    residual.append(np.abs(exact - np.array([-series, series])))
assert np.all(np.abs(residual[0] / residual[1] - 8) < 0.8)

# Second-order grand potential, its Fermi-disk shift part, and K itself.
small = 0.5
worst_k = 0.0
for mu, kT in ((0.0, 3.0), (-20.0, 5.0), (80.0, 10.0), (20.0, 30.0)):
    base = grand(mu, kT, 0.0, Z_AXIS)[0]
    dens = band_density(mu + GAP, kT) + band_density(mu - GAP, kT)
    kin_diff = GAP * np.sum(WX * band_density(mu + GAP * X, kT))
    k_pred = k_formula(mu, kT, small)
    for theta in (0.0, 0.7, np.pi / 2):
        change = grand(mu, kT, small, direction(theta, 0.3))[0] - base
        pred = (-2 * rashba_energy(small) * kin_diff / GAP
                + k_pred * np.sin(theta)**2)
        assert abs(change / pred - 1) < 2e-3
    shift = grand(mu, kT, small, direction(0.7), shift_only=True)[0] - base
    shift_pred = -rashba_energy(small) * dens * np.sin(0.7)**2
    assert abs(shift / shift_pred - 1) < 2e-3
    k_num = (grand(mu, kT, small, X_AXIS)[0]
             - grand(mu, kT, small, Z_AXIS)[0])
    assert k_num < 0
    worst_k = max(worst_k, abs(k_num / k_pred - 1))
assert worst_k < 5e-3

# Both spin bands filled: no anisotropy even for strong Rashba coupling.
strong, mu_two, kT_two = 30.0, 150.0, 4.0
om_z, n_two = grand(mu_two, kT_two, strong, Z_AXIS)
scale = rashba_energy(strong) * n_two
two_band = max(abs(grand(mu_two, kT_two, strong, direction(t))[0] - om_z)
               for t in (0.5, 0.9, np.pi / 2)) / scale
assert two_band < 1e-6

# Worked example at fixed density.
temp, dens = 10.0, 0.03                    # K, nm^-2
kT = sc.k * temp / MEV
alpha0, slope = 10.0, 10.0                 # meV nm, meV nm per MV/cm
n_crit = 2 * DOS * GAP
k_fermi = np.sqrt(4 * np.pi * dens)
mu0 = chemical_potential(dens, kT, 0.0, Z_AXIS)
table = []
for gate in (-0.5, 0.0, 0.5):
    a = alpha0 + slope * gate
    k_exact = (free_energy(dens, kT, a, X_AXIS)
               - free_energy(dens, kT, a, Z_AXIS))
    k_second = k_formula(mu0, kT, a)
    k_zero = -rashba_energy(a) * dens * (1 - dens / n_crit)
    assert abs(k_exact / k_second - 1) < (a * k_fermi / GAP)**2
    assert abs(k_second / k_zero - 1) < 0.01
    table.append((gate, a, k_zero, k_second, k_exact))

# Unequal masses: magnetization along x feels my, along y feels mx.
mx, my, a_test = 0.4, 0.48, 2.0
nc_aniso = 2 * GAP * np.sqrt(mx * my) / (2 * np.pi * H0)
f_x, f_y, f_z = (free_energy(dens, kT, a_test, v, mx=mx, my=my)
                 for v in (X_AXIS, Y_AXIS, Z_AXIS))
for diff, mass in ((f_x - f_z, my), (f_y - f_z, mx)):
    pred = -rashba_energy(a_test, mass) * dens * (1 - dens / nc_aniso)
    assert abs(diff / pred - 1) < 0.01
in_plane_ratio = (f_x - f_y) / (f_y - f_z)

# Sizes of what the model leaves out (rough inputs).
mobility, eps_bg, eps_gate = 1000.0, 5.0, 20.0     # cm2/Vs, -, -
well, barrier, m_barrier = 2.0, 2.0, 0.3           # nm, eV, m0
tau = MASS * sc.m_e * mobility * 1e-4 / sc.e
broadening = sc.hbar / tau / MEV
bohr = sc.physical_constants['Bohr radius'][0] * 1e9 * eps_bg / MASS
r_s = 1 / (np.sqrt(np.pi * dens) * bohr)
spacing = 3 * np.pi**2 * H0 / (2 * MASS * well**2)
f_max = 0.5e8                                      # V/m
drop = f_max * well * 1e-9 * 1e3
tunnel = (4 * np.sqrt(2 * m_barrier * sc.m_e) * (barrier * sc.e)**1.5
          / (3 * sc.hbar * sc.e * f_max))
single_gate = sc.epsilon_0 * eps_gate * f_max / sc.e * 1e-4
mu_b = sc.physical_constants['Bohr magneton'][0]
lattice = 0.514                                    # nm, rough EuO value
magnetization = 4 * 7 * mu_b / (lattice * 1e-9)**3
shape = 0.5 * sc.mu_0 * magnetization**2 * 1e-9 * 1e6

print(f"mass = {MASS} m0; spin splitting 2*gap = {2*GAP:.0f} meV")
print(f"density = {dens*1e14:.2e} cm^-2; temperature = {temp:.0f} K")
print(f"kT = {kT:.3f} meV")
print(f"alpha0 = {alpha0:.0f} meV nm; slope = {slope:.0f} meV nm per MV/cm")
print(f"density of states per spin D = {DOS*1e17:.3e} eV^-1 cm^-2")
print(f"critical density nc = {n_crit*1e14:.3e} cm^-2")
print(f"n/nc = {dens/n_crit:.4f}")
print(f"Fermi wavenumber = {k_fermi:.4f} nm^-1")
print(f"Fermi energy above lower band bottom = {dens/DOS:.2f} meV")
print(f"chemical potential mu = {mu0:.2f} meV")
e0 = rashba_energy(alpha0)
print(f"Rashba energy Ea at alpha0 = {e0:.4f} meV")
print(f"disk-shift part of K at alpha0 = {-e0*dens*TO_UJ:.4f} uJ/m^2")
print(f"spin-mixing part at T=0 = {e0*dens**2/n_crit*TO_UJ:+.4f} uJ/m^2")
print("gate MV/cm | alpha meV nm | alpha kF/gap | K in uJ/m^2:"
      " T=0, 10 K, all orders")
for gate, a, kz, k2, ke in table:
    print(f"{gate:+.1f} | {a:.0f} | {a*k_fermi/GAP:.4f} | "
          f"{kz*TO_UJ:.4f}, {k2*TO_UJ:.4f}, {ke*TO_UJ:.4f}")
print(f"K at zero gate field = {table[1][4]*TO_UJ*1e-3:.3e} erg/cm^2")
swing = (table[2][4] - table[0][4]) * TO_UJ
print(f"change of K from -0.5 to +0.5 MV/cm = {swing:.4f} uJ/m^2")
print(f"ratio K(+0.5)/K(-0.5) = {table[2][4]/table[0][4]:.3f}")
print("density sweep at alpha0, 10 K: n in cm^-2, K in uJ/m^2 (2nd order)")
for d in (0.01, 0.03, 0.042, 0.07, 0.12):
    m_d = chemical_potential(d, kT, 0.0, Z_AXIS)
    print(f"  {d*1e14:.1e}: {k_formula(m_d, kT, alpha0)*TO_UJ:.4f}")
print(f"test: largest relative error of K formula = {worst_k:.1e}")
print(f"test: two-band case, alpha = {strong:.0f} meV nm, mu = {mu_two:.0f}"
      f" meV, kT = {kT_two:.0f} meV")
print(f"  largest |anisotropy|/(Ea n) = {two_band:.1e}")
print(f"masses {mx}, {my} m0: in-plane/out-of-plane anisotropy"
      f" = {in_plane_ratio:.3f}")
print(f"broadening hbar/tau at {mobility:.0f} cm2/Vs = {broadening:.2f} meV")
print(f"interaction parameter r_s (permittivity {eps_bg:.0f}) = {r_s:.2f}")
print(f"subband spacing, {well:.0f} nm well = {spacing:.0f} meV")
print(f"unscreened drop across well at 0.5 MV/cm = {drop:.0f} meV")
print(f"gate tunnelling exponent ({barrier:.0f} eV, {m_barrier} m0,"
      f" 0.5 MV/cm) = {tunnel:.0f}")
print(f"single-gate density change (permittivity {eps_gate:.0f},"
      f" 0.5 MV/cm) = {single_gate:.2e} cm^-2")
print(f"EuO magnetization (7 muB per Eu, a = {lattice} nm)"
      f" = {magnetization*1e-3:.0f} emu/cm^3")
print(f"shape anisotropy of 1 nm EuO = {shape:.0f} uJ/m^2")
print(f"shape anisotropy / |K at zero gate| ="
      f" {shape/abs(table[1][4]*TO_UJ):.0f}")
print("verified")
```

Running it gives:

```
mass = 0.4 m0; spin splitting 2*gap = 100 meV
density = 3.00e+12 cm^-2; temperature = 10 K
kT = 0.862 meV
alpha0 = 10 meV nm; slope = 10 meV nm per MV/cm
density of states per spin D = 8.355e+13 eV^-1 cm^-2
critical density nc = 8.355e+12 cm^-2
n/nc = 0.3591
Fermi wavenumber = 0.6140 nm^-1
Fermi energy above lower band bottom = 35.91 meV
chemical potential mu = -14.09 meV
Rashba energy Ea at alpha0 = 0.2625 meV
disk-shift part of K at alpha0 = -1.2616 uJ/m^2
spin-mixing part at T=0 = +0.4530 uJ/m^2
gate MV/cm | alpha meV nm | alpha kF/gap | K in uJ/m^2: T=0, 10 K, all orders
-0.5 | 5 | 0.0614 | -0.2021, -0.2019, -0.2019
+0.0 | 10 | 0.1228 | -0.8086, -0.8077, -0.8067
+0.5 | 15 | 0.1842 | -1.8193, -1.8173, -1.8123
K at zero gate field = -8.067e-04 erg/cm^2
change of K from -0.5 to +0.5 MV/cm = -1.6105 uJ/m^2
ratio K(+0.5)/K(-0.5) = 8.978
density sweep at alpha0, 10 K: n in cm^-2, K in uJ/m^2 (2nd order)
  1.0e+12: -0.3693
  3.0e+12: -0.8077
  4.2e+12: -0.8774
  7.0e+12: -0.4764
  1.2e+13: -0.0000
test: largest relative error of K formula = 4.5e-05
test: two-band case, alpha = 30 meV nm, mu = 150 meV, kT = 4 meV
  largest |anisotropy|/(Ea n) = 1.2e-13
masses 0.4, 0.48 m0: in-plane/out-of-plane anisotropy = 0.200
broadening hbar/tau at 1000 cm2/Vs = 2.89 meV
interaction parameter r_s (permittivity 5) = 4.92
subband spacing, 2 nm well = 705 meV
unscreened drop across well at 0.5 MV/cm = 100 meV
gate tunnelling exponent (2 eV, 0.3 m0, 0.5 MV/cm) = 212
single-gate density change (permittivity 20, 0.5 MV/cm) = 5.53e+12 cm^-2
EuO magnetization (7 muB per Eu, a = 0.514 nm) = 1912 emu/cm^3
shape anisotropy of 1 nm EuO = 2297 uJ/m^2
shape anisotropy / |K at zero gate| = 2848
verified
```
